# Electron-phonon coupling of the E2g and A1' modes in tight-binding graphene: test program

```python
# Nearest-neighbour tight-binding graphene, Rydberg units (hbar=1, m_e=1/2).
# H = -sum_bonds t(d)(|A><B| + h.c.), tp = dt/dd at d0, delta_j = d0*n_j.
# Displacement u(r) = u e_s exp(i q.r), |e_A|^2+|e_B|^2 = 1 (in plane).
# D = <s',k+q| dH/du |s,k>,  <D^2> = (1/4) sum |D_s's|^2 at k = K.
# Result under test: <D^2> = 9 tp^2/4 for one E2g branch at Gamma and
# 9 tp^2/2 for A1' at K (ratio 1/2), plus mode symmetry, angular laws,
# frozen-phonon splittings 6|tp|x, g^2 = D^2/(2 M omega), and validity limits.
import numpy as np
from scipy import constants as sc

t0, d0, beta, phi_r, phi_t = 0.2, 2.7, 3.0, 0.5, 0.3
tp = -beta * t0 / d0
hop = lambda d, amp=t0, ref=d0: amp * np.exp(-beta * (d / ref - 1))
ang = np.radians([90, 210, 330])
nvec = np.c_[np.cos(ang), np.sin(ang)]
delta = d0 * nvec
lat = np.sqrt(3) * d0 * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
rec = 2 * np.pi * np.linalg.inv(lat).T
tau = np.array([[0, d0], [0, -d0]])
K = np.array([4 * np.pi / (3 * np.sqrt(3) * d0), 0]); G0 = np.zeros(2)
vel = 1.5 * t0 * d0
rng = np.random.default_rng(1)

def cell_of(p):
    n = np.linalg.solve(lat.T, p); m = np.round(n)
    return m.astype(int) if np.allclose(n, m, atol=1e-9) else None

def positions(N):
    R = np.array([(i, j) for i in range(N) for j in range(N)]) @ lat
    return np.vstack([R + tau[0], R + tau[1]])

def ham(N, u, t3=0.0, w=0.0):
    # real-space Hamiltonian on an N x N torus, real displacements u
    pos, n = positions(N), N * N
    idx = lambda m: (m[0] % N) * N + m[1] % N
    nb = [[n + idx(cell_of(pos[c] + delta[j] - tau[1])) for j in range(3)] for c in range(n)]
    L = np.array([[np.linalg.norm(delta[j] + u[nb[c][j]] - u[c]) for j in range(3)] for c in range(n)])
    across = np.array([[1, 0], [-1, 1], [0, 1]])
    H = np.zeros((2 * n, 2 * n))
    for c in range(n):
        m = np.array(divmod(c, N))
        for j in range(3):
            par = L[idx(m + across[j]), j] + L[idx(m - across[j]), j] - 2 * d0
            H[c, nb[c][j]] -= hop(L[c, j]) + w * par
            b = n + idx(cell_of(pos[c] - 2 * delta[j] - tau[1]))
            H[c, b] -= hop(np.linalg.norm(-2 * delta[j] + u[b] - u[c]), t3, 2 * d0)
    return H + H.T

def wave(N, q, e):
    return np.repeat(np.reshape(e, (2, 2)), N * N, axis=0) * np.exp(1j * positions(N) @ q)[:, None]

def bloch(N, k):
    return np.repeat(np.eye(2), N * N, axis=0) * np.exp(1j * positions(N) @ k)[:, None] / N

def D_real(N, k, q, u, h=1e-4, **kw):
    der = lambda y: (ham(N, h * y, **kw) - ham(N, -h * y, **kw)) / (2 * h)
    return bloch(N, k + q).conj().T @ (der(u.real) + 1j * der(u.imag)) @ bloch(N, k)

S = lambda k: nvec.T @ np.exp(1j * delta @ k)
def D_formula(k, q, e):
    eA, eB = e[:2], e[2:]
    return -tp * np.array([[0, eB @ S(k + q) - eA @ S(k)],
                           [eB @ S(k).conj() - eA @ S(k + q).conj(), 0]])
avg = lambda D: np.sum(abs(D) ** 2) / 4
e2g = lambda a: np.array([np.cos(a), np.sin(a), -np.cos(a), -np.sin(a)]) / np.sqrt(2) + 0j
a1p = np.array([-1j, 1, -1j, -1]) / 2

# general matrix element against finite differences (error of order h^2)
for _ in range(6):
    k, q = rng.integers(0, 6, 2) @ rec / 6, rng.integers(0, 6, 2) @ rec / 6
    e = rng.normal(size=4) + 1j * rng.normal(size=4); e /= np.linalg.norm(e)
    assert np.allclose(D_real(6, k, q, wave(6, q, e)), D_formula(k, q, e), atol=1e-6)
assert np.allclose(S(K), [1.5j, 1.5]) and np.allclose(S(2 * K), [-1.5j, 1.5])

# symmetry projectors from the point-group action on displacement waves
def rep(g, q):
    z = (g @ q - q) @ lat.T / (2 * np.pi); assert np.allclose(z, np.round(z))
    M = np.zeros((4, 4), complex)
    for s in range(2):
        p = g.T @ tau[s]
        s2 = 0 if cell_of(p - tau[0]) is not None else 1
        assert cell_of(p - tau[s2]) is not None
        M[2*s:2*s+2, 2*s2:2*s2+2] = g * np.exp(1j * q @ (p - tau[s]))
    return M
rot = lambda a: np.array([[np.cos(a), -np.sin(a)], [np.sin(a), np.cos(a)]])
six, three, mir = np.pi / 3 * np.arange(6), 2 * np.pi / 3 * np.arange(3), np.diag([1., -1.])
P_E2g = sum(2 * np.cos(2 * a) * rep(rot(a), G0) for a in six) / 6
P_E1u = sum(2 * np.cos(a) * rep(rot(a), G0) for a in six) / 6
P_A1 = sum(rep(rot(a), K) + rep(rot(a) @ mir, K) for a in three) / 6
P_A2 = sum(rep(rot(a), K) - rep(rot(a) @ mir, K) for a in three) / 6
P_E = sum(2 * np.cos(a) * rep(rot(a), K) for a in three) / 3
assert np.allclose([np.trace(P) for P in (P_E2g, P_E1u, P_A1, P_A2, P_E)], [2, 2, 1, 1, 2])
assert np.allclose(P_A1, np.outer(a1p, a1p.conj())) and np.allclose(P_E2g @ e2g(0.7), e2g(0.7))

# couplings from real-space finite differences
DG = D_real(3, K, G0, wave(3, G0, e2g(np.pi / 2))); DK = D_real(3, K, K, wave(3, K, a1p))
D2G, D2K = avg(DG), avg(DK)
for a in (0.0, 0.4, 2.0):
    Da = D_real(3, K, G0, wave(3, G0, e2g(a)))
    assert abs(Da[0, 1] - 3 / np.sqrt(2) * tp * 1j * np.exp(-1j * a)) < 1e-6
assert np.allclose(DK, 3 * tp * np.array([[0, 1], [1, 0]]), atol=1e-6)
assert abs(D2G / tp**2 - 2.25) < 1e-6 and abs(D2K / tp**2 - 4.5) < 1e-6
def Wmat(q):
    Ds = np.array([D_real(3, K, q, wave(3, q, e)).ravel() for e in np.eye(4)])
    return Ds.conj() @ Ds.T / (4 * tp**2)
WG, WK = Wmat(G0), Wmat(K)
assert np.allclose(WG, 2.25 * P_E2g, atol=1e-6) and np.allclose(WK, 4.5 * P_A1, atol=1e-6)
D2stand = avg(D_real(3, K, K, np.sqrt(2) * wave(3, K, a1p).real + 0j))
assert abs(D2stand / D2G - 1) < 1e-6

# angular laws on small circles; corrections are of order kappa*d0 = 1e-5
def bands(k):
    f = -t0 * np.exp(1j * delta @ k).sum()
    return np.linalg.eigh(np.array([[0, f], [np.conj(f), 0]]))
kap, alpha, lam = 1e-5 / d0, 0.3, np.array([-1, 1])
th = 2 * np.pi * (np.arange(12) + 0.2) / 12; acc = np.zeros(2)
for a in th:
    k = K + kap * np.array([np.cos(a), np.sin(a)]); E, U = bands(k)
    assert abs(E[1] / (vel * kap) - 1) < 1e-4
    for b in th:
        for m, (Q, e, pre, arg) in enumerate([(G0, e2g(alpha), 2.25, a + b - 2 * alpha), (K, a1p, 4.5, a - b)]):
            k2 = K + Q + kap * np.array([np.cos(b), np.sin(b)])
            A2 = abs(bands(k2)[1].conj().T @ D_formula(k, k2 - k, e) @ U) ** 2 / tp**2
            assert np.allclose(A2, pre * (1 - np.outer(lam, lam) * np.cos(arg)), atol=5e-4)
            acc[m] += A2[1, 1] / len(th) ** 2
assert np.allclose(acc, [2.25, 4.5], atol=5e-4)

# frozen phonons: splitting of the four Dirac states of a 3x3 torus
def split(u):
    E = np.linalg.eigvalsh(ham(3, u)); return (E[9] + E[10] - E[7] - E[8]) / 2
uG = np.sqrt(2) * wave(3, G0, e2g(np.pi / 2)).real
uK = lambda ph: 2 * (np.exp(1j * ph) * wave(3, K, a1p)).real
slope = lambda u, x=1e-4: (split(x * u) + split(-x * u)) / (2 * x)
for u in (uG, uK(0), uK(0.5), uK(1.3)):
    assert np.allclose(np.linalg.norm(u, axis=1), 1) and abs(slope(u) / (6 * abs(tp)) - 1) < 1e-6
assert abs(slope(uG)**2 / 16 / D2G - 1) < 1e-5 and abs(slope(uK(0))**2 / 8 / D2K - 1) < 1e-5
amp = 1e-4; eps = np.array([np.cos(alpha), np.sin(alpha)])
tj = hop(np.linalg.norm(delta - np.sqrt(2) * amp * eps, axis=1)); k = K.copy()
for _ in range(8):
    ph = tj * np.exp(1j * delta @ k); J = 1j * delta.T @ ph
    k = k - np.linalg.solve(np.array([J.real, J.imag]), [ph.sum().real, ph.sum().imag])
assert abs((tj * np.exp(1j * delta @ k)).sum()) < 1e-13
shift = 3 * tp / (np.sqrt(2) * vel)
assert np.allclose((k - K) / amp, shift * np.array([-eps[1], eps[0]]), atol=1e-3)

# spring model: eigenvectors and frequencies
def dyn(q, r2=0.0, s2=0.0):
    Phi = lambda v, r, s: s * np.eye(2) + (r - s) * np.outer(v, v) / (v @ v)
    on = sum(Phi(v, phi_r, phi_t) for v in delta) + sum(
        2 * Phi(v, r2, s2) * (1 - np.cos(q @ v)) for v in (lat[0], lat[1], lat[1] - lat[0]))
    off = -sum(Phi(v, phi_r, phi_t) * np.exp(1j * q @ v) for v in delta)
    return np.block([[on, off], [off.conj().T, on]])
for q, e in ((G0, e2g(0.9)), (K, a1p)):
    y = dyn(q, 0.13, -0.07) @ e; assert np.allclose(y, (e.conj() @ y) * e)
kG, kK = (e2g(0).conj() @ dyn(G0) @ e2g(0)).real, (a1p.conj() @ dyn(K) @ a1p).real
assert abs(kG - 3 * (phi_r + phi_t)) < 1e-12 and abs(kK - 3 * phi_r) < 1e-12
RyJ = sc.physical_constants['Rydberg constant times hc in J'][0]
RyeV, a0 = RyJ / sc.e, sc.physical_constants['Bohr radius'][0]
M = 12 * sc.atomic_mass / (2 * sc.m_e)
wG, wK = np.sqrt(kG / M), np.sqrt(kK / M)
wSI = np.sqrt(kG * RyJ / a0**2 / (12 * sc.atomic_mass))
assert abs(sc.hbar * wSI / RyJ / wG - 1) < 1e-7
assert abs(sc.hbar / (24 * sc.atomic_mass * wSI) / a0**2 * 2 * M * wG - 1) < 1e-7
g2G, g2K = D2G / (2 * M * wG), D2K / (2 * M * wK)

# validity: third-neighbour hopping keeps the ratio, a multi-centre term does not
pair = lambda **kw: np.array([avg(D_real(3, K, q, wave(3, q, e), **kw)) for q, e in ((G0, e2g(0.5)), (K, a1p))])
t3, w = 0.02, 0.02; t3p = -beta * t3 / (2 * d0)
p3, pw = pair(t3=t3), pair(w=w)
assert np.allclose(p3, np.array([2.25, 4.5]) * (tp - t3p)**2, rtol=1e-6, atol=0)
assert np.allclose(pw, [2.25 * (tp + 2 * w)**2, 4.5 * (tp - w)**2], rtol=1e-6, atol=0)

cv, x = (RyeV / (a0 * 1e10))**2, 0.02
print(f"t0 = {t0} Ry, d0 = {d0} bohr, beta = {beta}")
print(f"phi_r = {phi_r}, phi_t = {phi_t} Ry/bohr^2")
print(f"M (12 u) = {M:.1f} Rydberg mass units (2 m_e)")
print(f"|K| = {K[0]:.5f} 1/bohr, v = {vel:.4f} Ry bohr")
print(f"t' = {tp:.5f} Ry/bohr, t'^2 = {tp**2:.5f} Ry^2/bohr^2")
print(f"D_AB Gamma (eps along y) = {DG[0,1].real:.5f} Ry/bohr")
print(f"D_AB = D_BA at K = {DK[0,1].real:.5f} Ry/bohr")
print(f"<D^2> Gamma = {D2G:.5f} Ry^2/bohr^2 = {D2G*cv:.2f} eV^2/A^2")
print(f"<D^2> K = {D2K:.5f} Ry^2/bohr^2 = {D2K*cv:.2f} eV^2/A^2")
print(f"ratio <D^2> Gamma/K = {D2G/D2K:.6f}")
print("W/t'^2 eigenvalues Gamma:", np.round(abs(np.linalg.eigvalsh(WG)), 4))
print("W/t'^2 eigenvalues K:", np.round(abs(np.linalg.eigvalsh(WK)), 4))
print(f"<D^2> K, standing wave = {D2stand:.5f} Ry^2/bohr^2")
print(f"Fermi-circle averages /t'^2: Gamma {acc[0]:.4f}, K {acc[1]:.4f}")
print(f"dE/dx: Gamma {slope(uG):.5f}, K {slope(uK(0)):.5f} Ry/bohr")
print(f"x = {x} bohr: linear splitting = {6*abs(tp)*x:.5f} Ry")
print(f"exact Gamma (A along +y, -y): {split(x*uG):.5f}, {split(-x*uG):.5f} Ry")
print(f"exact K (hexagon out, in): {split(x*uK(0)):.5f}, {split(-x*uK(0)):.5f} Ry")
print(f"Dirac shift size at that x, linear estimate = {abs(shift)*np.sqrt(2)*x:.5f} 1/bohr")
print(f"M omega^2: Gamma {kG:.3f}, K {kK:.3f} Ry/bohr^2")
print(f"omega: Gamma {wG:.6f} Ry, K {wK:.6f} Ry")
print(f"1/(2M omega): Gamma {1/(2*M*wG):.6f}, K {1/(2*M*wK):.6f} bohr^2")
print(f"<g^2> Gamma = {g2G:.4e} Ry^2 = {g2G*RyeV**2:.4f} eV^2")
print(f"<g^2> K = {g2K:.4e} Ry^2 = {g2K*RyeV**2:.4f} eV^2")
print(f"ratio <g^2> Gamma/K = {g2G/g2K:.4f}")
print(f"t3 = {t3} Ry, t3' = {t3p:.5f} Ry/bohr")
print(f"  <D^2> = {p3[0]:.5f}, {p3[1]:.5f} Ry^2/bohr^2, ratio {p3[0]/p3[1]:.4f}")
print(f"w = {w} Ry/bohr")
print(f"  <D^2> = {pw[0]:.5f}, {pw[1]:.5f} Ry^2/bohr^2, ratio {pw[0]/pw[1]:.4f}")
print("all good")
```

Output:

```
t0 = 0.2 Ry, d0 = 2.7 bohr, beta = 3.0
phi_r = 0.5, phi_t = 0.3 Ry/bohr^2
M (12 u) = 10937.3 Rydberg mass units (2 m_e)
|K| = 0.89570 1/bohr, v = 0.8100 Ry bohr
t' = -0.22222 Ry/bohr, t'^2 = 0.04938 Ry^2/bohr^2
D_AB Gamma (eps along y) = -0.47140 Ry/bohr
D_AB = D_BA at K = -0.66667 Ry/bohr
<D^2> Gamma = 0.11111 Ry^2/bohr^2 = 73.45 eV^2/A^2
<D^2> K = 0.22222 Ry^2/bohr^2 = 146.90 eV^2/A^2
ratio <D^2> Gamma/K = 0.500000
W/t'^2 eigenvalues Gamma: [0.   0.   2.25 2.25]
W/t'^2 eigenvalues K: [0.  0.  0.  4.5]
<D^2> K, standing wave = 0.11111 Ry^2/bohr^2
Fermi-circle averages /t'^2: Gamma 2.2500, K 4.5000
dE/dx: Gamma 1.33333, K 1.33333 Ry/bohr
x = 0.02 bohr: linear splitting = 0.02667 Ry
exact Gamma (A along +y, -y): 0.02707, 0.02628 Ry
exact K (hexagon out, in): 0.02697, 0.02638 Ry
Dirac shift size at that x, linear estimate = 0.01646 1/bohr
M omega^2: Gamma 2.400, K 1.500 Ry/bohr^2
omega: Gamma 0.014813 Ry, K 0.011711 Ry
1/(2M omega): Gamma 0.003086, K 0.003904 bohr^2
<g^2> Gamma = 3.4290e-04 Ry^2 = 0.0635 eV^2
<g^2> K = 8.6747e-04 Ry^2 = 0.1606 eV^2
ratio <g^2> Gamma/K = 0.3953
t3 = 0.02 Ry, t3' = -0.01111 Ry/bohr
  <D^2> = 0.10028, 0.20056 Ry^2/bohr^2, ratio 0.5000
w = 0.02 Ry/bohr
  <D^2> = 0.07471, 0.26402 Ry^2/bohr^2, ratio 0.2830
all good
```
